# Piezoelectric potentials of acoustic waves in zinc-blende GaAs: a numerical check

```python
# Result under test: in zinc-blende GaAs an acoustic wave
#   u = a p cos(q n.r)   (n: direction, p: polarisation, both unit vectors)
# creates the piezoelectric potential phi0 cos(q n.r) with
#   phi0 = (2 e14 a / eps) (ny nz px + nz nx py + nx ny pz).
# It vanishes for longitudinal [100] waves, but not for longitudinal [111]
# waves or for transverse [110] waves polarised along [001].
# e14: piezoelectric constant, eps: static permittivity, a: displacement
# amplitude, q: wavenumber, P: polarisation, S: strain. SI units inside.
import itertools
import numpy as np
from scipy import constants as const

# Rough typical GaAs constants and chosen conditions
e14 = 0.16              # C/m2, magnitude
eps_r = 12.9
C11, C12, C44 = 119e9, 54e9, 59e9   # Pa
density = 5320.0        # kg/m3
Xi = 7.0                # eV, conduction-band deformation potential
mass_ratio = 0.067
lattice = 0.565e-9      # m
TO_energy = 33e-3       # eV
second_order = 4.0      # C/m2, assumed size of second-order coefficients
temperature = 77.0      # K
carriers = 1e20         # 1/m3
q = 1e8                 # 1/m
a = 1e-12               # m
eps = eps_r * const.epsilon_0
strain = q * a
rng = np.random.default_rng(4)


def unit(vector):
    vector = np.array(vector, float)
    return vector / np.linalg.norm(vector)


# ---- Tensor form from symmetry: average a random tensor over the group ----
corners = {(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)}
cube_ops, tetra_ops = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        op = np.zeros((3, 3), int)
        for row in range(3):
            op[row, perm[row]] = signs[row]
        cube_ops.append(op)
        if {tuple(int(x) for x in op @ np.array(c)) for c in corners} == corners:
            tetra_ops.append(op)
assert len(tetra_ops) == 24 and len(cube_ops) == 48
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(0, 2, 1)


def group_average(ops):
    return sum(np.einsum('ai,bj,ck,ijk->abc', g, g, g, raw) for g in ops) / len(ops)


averaged = group_average(tetra_ops)
pattern = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    pattern[i, j, k] = 1.0
assert abs(averaged[0, 1, 2]) > 1e-3
assert np.allclose(averaged, averaged[0, 1, 2] * pattern, atol=1e-12)
assert np.allclose(group_average(cube_ops), 0, atol=1e-12)  # inversion kills it
piezo = e14 * averaged / averaged[0, 1, 2]


# ---- Derived formula ----
def phi_formula(n, p, amplitude=a):
    mix = n[1]*n[2]*p[0] + n[2]*n[0]*p[1] + n[0]*n[1]*p[2]
    return 2 * e14 * amplitude / eps * mix


def polarisation_amplitude(n, p):
    S = 0.5 * strain * (np.outer(n, p) + np.outer(p, n))
    return np.einsum('ijk,jk->i', piezo, S)


# ---- Independent road: strains and Poisson equation on a periodic grid ----
N = 32


def derivative(f, axis, h):
    near = np.roll(f, -1, axis) - np.roll(f, 1, axis)
    far = np.roll(f, -2, axis) - np.roll(f, 2, axis)
    return (8 * near - far) / (12 * h)


def grid_solution(m, p, wavenumber):
    side = 2 * np.pi * np.linalg.norm(m) / wavenumber
    h = side / N
    index = np.indices((N, N, N))
    phase = 2 * np.pi * np.einsum('i,ixyz->xyz', np.array(m), index) / N
    u = [a * p[k] * np.cos(phase) for k in range(3)]
    grad = np.array([[derivative(u[k], j, h) for k in range(3)] for j in range(3)])
    S = 0.5 * (grad + grad.transpose(1, 0, 2, 3, 4))
    P = np.einsum('ijk,jkxyz->ixyz', piezo, S)
    div_P = sum(derivative(P[i], i, h) for i in range(3))
    k1 = 2 * np.pi * np.fft.fftfreq(N, d=h)
    k2 = k1[:, None, None]**2 + k1[None, :, None]**2 + k1[None, None, :]**2
    k2[0, 0, 0] = 1.0
    phi_k = -np.fft.fftn(div_P) / (eps * k2)
    phi_k[0, 0, 0] = 0.0
    phi = np.fft.ifftn(phi_k).real
    return phase, S[0, 0] + S[1, 1] + S[2, 2], P, phi


def wave_size(f):
    return np.sqrt(2 * np.mean(f**2))


modes = [
    ('[100] L', (1, 0, 0), (1, 0, 0)),
    ('[100] T [010]', (1, 0, 0), (0, 1, 0)),
    ('[100] T [001]', (1, 0, 0), (0, 0, 1)),
    ('[111] L', (1, 1, 1), (1, 1, 1)),
    ('[111] T [1-10]', (1, 1, 1), (1, -1, 0)),
    ('[111] T [11-2]', (1, 1, 1), (1, 1, -2)),
    ('[110] L', (1, 1, 0), (1, 1, 0)),
    ('[110] T [1-10]', (1, 1, 0), (1, -1, 0)),
    ('[110] T [001]', (1, 1, 0), (0, 0, 1)),
]
scale = e14 * a / eps
cases = [(m, unit(p), 3e-4) for _, m, p in modes]
# coarser sampling of the shorter waves along y sets the larger tolerance
cases += [((1, 2, -1), unit(rng.normal(size=3)), 3e-3) for _ in range(3)]
worst_grid = 0.0
for m, p, tolerance in cases:
    n = unit(m)
    phase, dilation, P, phi = grid_solution(m, p, q)
    amplitude = 2 * np.mean(phi * np.cos(phase))
    error = abs(amplitude - phi_formula(n, p)) / scale
    assert error < tolerance
    assert np.max(np.abs(phi - amplitude * np.cos(phase))) < 1e-8 * scale
    P_size = np.sqrt(2 * np.mean(np.sum(P**2, axis=0)))
    assert abs(P_size - np.linalg.norm(polarisation_amplitude(n, p))) < tolerance * e14 * strain * 2
    worst_grid = max(worst_grid, error)

n100, n111, n110, z = unit((1, 0, 0)), unit((1, 1, 1)), unit((1, 1, 0)), unit((0, 0, 1))
phi_111 = phi_formula(n111, n111)
phi_110 = phi_formula(n110, z)
assert np.isclose(phi_111, 2 * e14 * a / (np.sqrt(3) * eps), rtol=1e-12)
assert np.isclose(phi_110, e14 * a / eps, rtol=1e-12)

# ---- Coupled elastic-electric eigenproblem: pure modes and stiffening ----
delta = np.eye(3)
same = np.zeros((3, 3, 3, 3))
for i in range(3):
    same[i, i, i, i] = 1.0
elastic = (C12 * np.einsum('ij,kl->ijkl', delta, delta)
           + C44 * (np.einsum('ik,jl->ijkl', delta, delta)
                    + np.einsum('il,jk->ijkl', delta, delta))
           + (C11 - C12 - 2 * C44) * same)


def coupled_mode(n, p):
    # unknowns: displacement and potential in units of 1e9 V per metre of u
    coupled = np.zeros((4, 4))
    coupled[:3, :3] = np.einsum('ijkl,j,l->ik', elastic, n, n) / 1e9
    coupled[:3, 3] = coupled[3, :3] = np.einsum('ijk,i,j->k', piezo, n, n)
    coupled[3, 3] = -eps * 1e9
    inertia = np.diag([1.0, 1.0, 1.0, 0.0])
    inverse, vectors = np.linalg.eig(np.linalg.solve(coupled, inertia))
    best = None
    for mu, x in zip(inverse.real, vectors.real.T):
        if mu > 1e-6:
            overlap = abs(x[:3] @ p) / np.linalg.norm(x[:3])
            if best is None or overlap > best[0]:
                best = (overlap, 1e9 / mu, 1e9 * x[3] / (x[:3] @ p))
    return best


L111 = (C11 + 2 * C12 + 4 * C44) / 3
stiff_111 = L111 + 4 * e14**2 / (3 * eps)
stiff_110 = C44 + e14**2 / eps
for n, p, stiffness in ((n100, n100, C11), (n111, n111, stiff_111), (n110, z, stiff_110)):
    overlap, found, ratio = coupled_mode(n, p)
    assert abs(overlap - 1) < 1e-9
    assert abs(found / stiffness - 1) < 1e-9
    assert abs(ratio * a - phi_formula(n, p)) < 1e-8 * scale
shift_111 = np.sqrt(stiff_111 / L111) - 1
shift_110 = np.sqrt(stiff_110 / C44) - 1

# ---- Full Maxwell equations: retardation ----
v_L111 = np.sqrt(L111 / density)
v_T = np.sqrt(C44 / density)
beta = eps_r * (v_T / const.c)**2


def maxwell_field(n, p):
    P = polarisation_amplitude(n, p)
    matrix = np.outer(n, n) - np.eye(3) + beta * np.eye(3)
    return np.linalg.solve(matrix, -beta * P / eps), P


field, P = maxwell_field(n110, z)
assert abs(abs(field @ n110) / (q * phi_110) - 1) < 1e-5
field, P = maxwell_field(n100, z)
retarded = np.linalg.norm(field) / (np.linalg.norm(P) / eps)
assert abs(field @ n100) < 1e-12 * np.linalg.norm(P) / eps
assert abs(retarded / beta - 1) < 1e-5

# ---- Deformation energy against piezoelectric energy (both in eV) ----
deformation = Xi * strain
total_111 = np.hypot(phi_111, deformation)
phase, dilation, P, phi = grid_solution((1, 1, 1), n111, q)
assert abs(wave_size(-phi + Xi * dilation) / total_111 - 1) < 3e-4
q_cross = 2 * e14 / (np.sqrt(3) * eps * Xi)
phase, dilation, P, phi = grid_solution((1, 1, 1), n111, q_cross)
assert abs(wave_size(phi) / wave_size(Xi * dilation) - 1) < 3e-4
phase, dilation, P, phi = grid_solution((1, 1, 0), z, q)
assert wave_size(dilation) < 1e-10 * strain
phase, dilation, P, phi = grid_solution((1, 0, 0), n100, q)
assert abs(wave_size(Xi * dilation) / deformation - 1) < 3e-4

# ---- Free-carrier screening, checked by nonlinear Poisson-Boltzmann ----
kT = const.k * temperature
thermal_voltage = kT / const.e
q_debye = np.sqrt(carriers * const.e / (eps * thermal_voltage))
screening = q_debye**2 / (q**2 + q_debye**2)
theta = 2 * np.pi * np.arange(256) / 256
harmonic = np.fft.fftfreq(256, d=1 / 256)
harmonic[0] = np.inf
bare = phi_111 * np.cos(theta)
screened = bare.copy()
for _ in range(30):
    weight = np.exp(screened / thermal_voltage)
    excess = carriers * const.e * (weight / weight.mean() - 1)
    screened = bare - np.fft.ifft(np.fft.fft(excess) / (eps * q**2 * harmonic**2)).real
reduction = 1 - 2 * np.mean(screened * np.cos(theta)) / phi_111
# the potential is about a quarter of kT/e, so linear screening is 1% good
assert abs(reduction / screening - 1) < 0.02

# ---- Other neglected effects ----
mass = mass_ratio * const.m_e
k_thermal = np.sqrt(2 * mass * kT) / const.hbar
band_density = 2 * (mass * kT / (2 * np.pi * const.hbar**2))**1.5
phonon_energy = const.hbar * v_L111 * q / const.e
flexo_voltage = const.e / (4 * np.pi * const.epsilon_0 * lattice)

print(f'e14 = {e14:.2f} C/m2, eps_r = {eps_r:.1f}')
print(f'C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa')
print(f'density = {density/1e3:.2f} g/cm3, Xi = {Xi:.1f} eV')
print(f'effective mass = {mass_ratio:.3f} m_e')
print(f'temperature = {temperature:.0f} K, carriers = {carriers/1e6:.1e} cm^-3')
print(f'q = {q/1e9:.3f} nm^-1, wavelength = {2*np.pi/q*1e9:.1f} nm')
print(f'a = {a*1e12:.1f} pm, strain amplitude q a = {strain:.1e}')
print(f'thermal electron wavenumber = {k_thermal/1e9:.3f} nm^-1')
print(f'e14/eps = {e14/eps/1e9:.3f} V/nm')
print('mode: |P| (nC/cm2), |P along n| (nC/cm2), |phi| (mV)')
for name, m, p in modes:
    n, p = unit(m), unit(p)
    P = polarisation_amplitude(n, p)
    print(f'{name:15s} {np.linalg.norm(P)*1e5:.3f}  {abs(P @ n)*1e5:.3f}  '
          f'{abs(phi_formula(n, p))*1e3:.3f}')
print(f'largest grid error / (e14 a/eps) = {worst_grid:.1e}')
print(f'field amplitude, [111] L = {q*phi_111/1e5:.2f} kV/cm')
print(f'field amplitude, [110] T [001] = {q*phi_110/1e5:.2f} kV/cm')
print(f'deformation energy, any L wave = {deformation*1e3:.3f} meV')
print(f'total energy amplitude, [111] L = {total_111*1e3:.3f} meV')
print(f'crossover wavenumber q*, [111] L = {q_cross/1e9:.3f} nm^-1')
print(f'sound speed [111] L = {v_L111:.0f} m/s, [110] T [001] = {v_T:.0f} m/s')
print('Neglected effects:')
print(f'Debye wavenumber = {q_debye/1e9:.5f} nm^-1')
print(f'screening lowers phi by {100*screening:.3f} % (linear)')
print(f'screening lowers phi by {100*reduction:.3f} % (nonlinear)')
print(f'degeneracy: n/Nc = {carriers/band_density:.5f}')
print(f'stiffening of speed, [111] L = {100*shift_111:.3f} %')
print(f'stiffening of speed, [110] T [001] = {100*shift_110:.3f} %')
print(f'retarded field / (P/eps), [100] T = {retarded:.2e}')
print(f'phonon energy [111] L = {phonon_energy*1e3:.3f} meV')
print(f'TO phonon energy (rough) = {TO_energy*1e3:.0f} meV')
print(f'(phonon energy / TO energy)^2 = {(phonon_energy/TO_energy)**2:.2e}')
print(f'assumed second-order coefficient = {second_order:.1f} C/m2')
print(f'second-order piezo / linear = {100*second_order*strain/e14:.2f} %')
print(f'lattice constant = {lattice*1e9:.3f} nm')
print(f'flexoelectric voltage e/(4 pi eps0 a_lat) = {flexo_voltage:.2f} V')
print(f'flexoelectric potential, rough = {flexo_voltage*strain*1e3:.2f} mV')
print('success')
```

It prints:

```
e14 = 0.16 C/m2, eps_r = 12.9
C11, C12, C44 = 119, 54, 59 GPa
density = 5.32 g/cm3, Xi = 7.0 eV
effective mass = 0.067 m_e
temperature = 77 K, carriers = 1.0e+14 cm^-3
q = 0.100 nm^-1, wavelength = 62.8 nm
a = 1.0 pm, strain amplitude q a = 1.0e-04
thermal electron wavenumber = 0.108 nm^-1
e14/eps = 1.401 V/nm
mode: |P| (nC/cm2), |P along n| (nC/cm2), |phi| (mV)
[100] L         0.000  0.000  0.000
[100] T [010]   1.600  0.000  0.000
[100] T [001]   1.600  0.000  0.000
[111] L         1.848  1.848  1.618
[111] T [1-10]  0.924  0.000  0.000
[111] T [11-2]  0.924  0.000  0.000
[110] L         1.600  0.000  0.000
[110] T [1-10]  0.000  0.000  0.000
[110] T [001]   1.600  1.600  1.401
largest grid error / (e14 a/eps) = 4.1e-04
field amplitude, [111] L = 1.62 kV/cm
field amplitude, [110] T [001] = 1.40 kV/cm
deformation energy, any L wave = 0.700 meV
total energy amplitude, [111] L = 1.762 meV
crossover wavenumber q*, [111] L = 0.231 nm^-1
sound speed [111] L = 5386 m/s, [110] T [001] = 3330 m/s
Neglected effects:
Debye wavenumber = 0.00460 nm^-1
screening lowers phi by 0.211 % (linear)
screening lowers phi by 0.209 % (nonlinear)
degeneracy: n/Nc = 0.00177
stiffening of speed, [111] L = 0.097 %
stiffening of speed, [110] T [001] = 0.190 %
retarded field / (P/eps), [100] T = 1.59e-09
phonon energy [111] L = 0.355 meV
TO phonon energy (rough) = 33 meV
(phonon energy / TO energy)^2 = 1.15e-04
assumed second-order coefficient = 4.0 C/m2
second-order piezo / linear = 0.25 %
lattice constant = 0.565 nm
flexoelectric voltage e/(4 pi eps0 a_lat) = 2.55 V
flexoelectric potential, rough = 0.25 mV
success
```
